# When a power-law rough surface first shows an ion-beam ripple peak: a program that tests the result

```python
"""
Result under test: a surface with height power P(k,0) = A/k^2, whose Fourier
amplitudes grow without noise at the rate w(k) = S k^2 - B k^4, has a spectral
peak at nonzero wavenumber only after the time t_c = 4 B / S^2.

k: wavenumber (1/nm), q = k^2, t: time (s), S: destabilising coefficient
(nm^2/s), B: smoothing coefficient (nm^4/s), A: initial strength (nm^2).
P is the power per mode of a two-dimensional surface (nm^4), normalised so
that the height variance is the integral of P over d^2k/(2 pi)^2.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import exprel

# Rough round inputs: oblique argon-ion etching near 1 keV, amorphised surface
S, B, A = 0.2, 4.0, 0.1
erosion_speed = 0.1          # nm/s
sputter_yield = 2.0          # atoms per ion
atom_volume = 0.02           # nm^3
ion_energy = 1000.0          # eV
ion_range = 2.0              # nm
slope_coefficient = 0.2      # nm/s, factor of (grad h)^2 / 2
surface_energy = 1.0         # J/m^2
temperature = 300.0          # K
emissivity = 0.5
activation_energy = 0.5      # eV, only for the temperature-drift estimate
drift = 5.0                  # K
longest, shortest = 1000.0, 10.0   # image band, nm

t_c = 4 * B / S**2
k_birth = np.sqrt(S / (4 * B))
k_fast = np.sqrt(S / (2 * B))
k_band = np.geomspace(2 * np.pi / longest, 2 * np.pi / shortest, 20000)


def growth(k):
    return S * k**2 - B * k**4


def log_power(k, t, exponent=2.0, rate_factor=2.0):
    """Logarithm of P/A for an initial spectrum k^-exponent."""
    return -exponent * np.log(k) + rate_factor * growth(k) * t


def extremum(t, sign):
    """Predicted wavenumber of the maximum (+1) or minimum (-1)."""
    return np.sqrt(S / (4 * B) * (1 + sign * np.sqrt(1 - t_c / t)))


def onset_time(log_spectrum):
    """First time at which the spectrum rises anywhere in the band."""
    def rises(t):
        return bool(np.any(np.diff(log_spectrum(t)) > 0))
    times = np.linspace(0.02, 3.0, 60) * t_c
    flags = [rises(t) for t in times]
    assert flags == sorted(flags) and not flags[0] and flags[-1]
    first = flags.index(True)
    low, high = times[first - 1], times[first]
    for _ in range(35):
        middle = (low + high) / 2
        if rises(middle):
            high = middle
        else:
            low = middle
    return high


# Onset found by search, for several initial exponents and rate conventions
onset = onset_time(lambda t: log_power(k_band, t))
assert abs(onset / t_c - 1) < 1e-5
onset_ring = onset_time(lambda t: log_power(k_band, t, exponent=1.0))
onset_power_rate = onset_time(lambda t: log_power(k_band, t, rate_factor=1.0))
assert abs(onset_ring / (2 * B / S**2) - 1) < 1e-5
assert abs(onset_power_rate / (8 * B / S**2) - 1) < 1e-5
for exponent in (0.5, 3.0, 4.0):
    found = onset_time(lambda t: log_power(k_band, t, exponent=exponent))
    assert abs(found / (2 * exponent * B / S**2) - 1) < 1e-5

# Symbolic check: at t_c the slope is minus a perfect square over q
q, s, b = sp.symbols("q s b", positive=True)
spectrum = sp.exp(2 * (s * q - b * q**2) * 4 * b / s**2) / q
slope = sp.simplify(sp.diff(spectrum, q) / spectrum)
assert sp.simplify(slope + (4 * b * q / s - 1)**2 / q) == 0

# Height equation h_t = -S h_xx - B h_xxxx on a ring, by finite differences
points, spacing = 600, 2.0
identity = np.eye(points)
second = (np.roll(identity, 1, 0) + np.roll(identity, -1, 0)
          - 2 * identity) / spacing**2
rates, modes = np.linalg.eigh(-S * second - B * second @ second)
k_ring = 2 * np.pi * np.fft.rfftfreq(points, spacing)
rng = np.random.default_rng(7)
start = np.zeros(len(k_ring), complex)
start[1:-1] = np.exp(2j * np.pi * rng.random(len(k_ring) - 2)) / k_ring[1:-1]
height_start = np.fft.irfft(start, points)
window = (k_ring > 0) & (k_ring < 0.3)


def ring_peaks(t):
    height = modes @ (np.exp(rates * t) * (modes.T @ height_start))
    power = np.abs(np.fft.rfft(height))[window]**2
    inner = (power[1:-1] > power[:-2]) & (power[1:-1] > power[2:])
    return k_ring[window][1:-1][inner]


assert len(ring_peaks(0.93 * t_c)) == 0
assert len(ring_peaks(1.10 * t_c)) == 1
ring_late = ring_peaks(2 * t_c)
assert len(ring_late) == 1
assert abs(ring_late[0] - extremum(2 * t_c, 1)) < k_ring[1]

# Peak and valley positions and their contrast against a direct search
table = []
for ratio in (1.1, 1.5, 2.0, 4.0):
    t = ratio * t_c
    values = log_power(k_band, t)
    turns = np.where(np.diff(np.sign(np.diff(values))) != 0)[0] + 1
    assert len(turns) == 2
    valley, peak = turns
    assert values[peak] > values[valley]
    assert abs(k_band[valley] / extremum(t, -1) - 1) < 1e-3
    assert abs(k_band[peak] / extremum(t, 1) - 1) < 1e-3
    r = np.sqrt(1 - 1 / ratio)
    contrast = 2 * r * ratio - 2 * np.arctanh(r)
    assert abs(values[peak] - values[valley] - contrast) < 1e-5
    table.append((ratio, t, extremum(t, -1), extremum(t, 1), np.exp(contrast)))
t_near = 1.001 * t_c
near = (log_power(extremum(t_near, 1), t_near)
        - log_power(extremum(t_near, -1), t_near))
assert abs(near / (4 / 3 * (1 - t_c / t_near)**1.5) - 1) < 0.01

# Time at which the peak overtakes the long-wave edge of the image band
t_top = brentq(lambda t: log_power(extremum(t, 1), t)
               - log_power(k_band[0], t), 1.01 * t_c, 10 * t_c)
assert np.argmax(log_power(k_band, 0.98 * t_top)) == 0
assert np.argmax(log_power(k_band, 1.02 * t_top)) > 0

# Shot noise: strength from the removed volume per ion, tested by impacts
ion_volume = sputter_yield * atom_volume
flux = erosion_speed / ion_volume            # ions/(nm^2 s)
shot = flux * ion_volume**2                  # nm^4/s
cells, cell = 64, 5.0
impacts = rng.poisson(flux * cell**2, (cells, cells))
relief = -impacts * ion_volume / cell**2
sampled = np.abs(np.fft.fft2(relief) * cell**2)**2 / (cells * cell)**2
assert abs(sampled.ravel()[1:].mean() / shot - 1) < 0.1

thermal_area = const.k * temperature / surface_energy * 1e18   # nm^2


def noisy_power(k, t, thermal=0.0):
    source = shot + 2 * B * k**2 * thermal
    exponent = 2 * growth(k) * t
    return A / k**2 * np.exp(exponent) + source * t * exprel(exponent)


direct = solve_ivp(lambda t, p: 2 * growth(k_birth) * p + shot, (0, t_c),
                   [A / k_birth**2], rtol=1e-9, atol=1e-10).y[0, -1]
assert abs(direct / noisy_power(k_birth, t_c) - 1) < 1e-6
clean = A / k_birth**2 * np.exp(2 * growth(k_birth) * t_c)
noise_share = direct / clean - 1
onset_shot = onset_time(lambda t: np.log(noisy_power(k_band, t)))
onset_both = onset_time(lambda t: np.log(noisy_power(k_band, t, thermal_area)))
assert onset_both < onset_shot < t_c


def roughness(t):
    """Height rms in the band if every direction grew as fast as this one."""
    integrand = k_band * A * np.exp(log_power(k_band, t)) / (2 * np.pi)
    return np.sqrt(trapezoid(integrand, k_band))


def nonlinear_ratio(t):
    return slope_coefficient * roughness(t) / (2 * S)


# Beam heating with radiation from one face as the only cooling
current = flux * 1e14 * const.e * 1e6        # microampere/cm^2
heat = current * 1e-6 * ion_energy           # W/cm^2
hot = (temperature**4 + heat * 1e4 / (emissivity * const.sigma))**0.25
drift_factor = np.exp(activation_energy * const.e / const.k
                      * (1 / temperature - 1 / (temperature + drift)))

print(f"S = {S} nm^2/s, B = {B} nm^4/s, A = {A} nm^2")
print(f"erosion speed = {erosion_speed} nm/s, yield = {sputter_yield} atoms/ion")
print(f"atomic volume = {atom_volume} nm^3, ion energy = {ion_energy:.0f} eV")
print(f"image band: wavelengths {longest:.0f} nm to {shortest:.0f} nm")
print(f"onset, formula 4B/S^2 = {t_c:.2f} s = {t_c/60:.2f} min")
print(f"onset, found by search = {onset:.2f} s")
print(f"onset, ring-weighted spectrum = {onset_ring:.2f} s")
print(f"onset, if rate is that of power = {onset_power_rate:.2f} s")
print(f"wavenumber at birth of peak = {k_birth:.4f} 1/nm")
print(f"wavelength at birth of peak = {2*np.pi/k_birth:.1f} nm")
print(f"fastest-growing wavenumber = {k_fast:.4f} 1/nm")
print(f"fastest-growing wavelength = {2*np.pi/k_fast:.1f} nm")
print(f"amplitude rate at birth wavenumber = {growth(k_birth):.6f} 1/s")
print(f"largest amplitude rate = {growth(k_fast):.6f} 1/s")
print(f"ion flux = {flux*1e14:.2e} ions/(cm^2 s)")
print(f"ion current density = {current:.1f} microampere/cm^2")
print(f"ion dose at onset = {flux*1e14*t_c:.2e} ions/cm^2")
print(f"depth removed at onset = {erosion_speed*t_c:.1f} nm")
for ratio, t, k_low, k_high, contrast in table:
    print(f"t = {ratio:.1f} t_c = {t:.0f} s: valley k = {k_low:.4f} 1/nm,")
    print(f"  peak k = {k_high:.4f} 1/nm, wavelength = {2*np.pi/k_high:.1f} nm,")
    print(f"  peak/valley power = {contrast:.3f} (no unit)")
print(f"ring simulation, peak at 2 t_c: k = {ring_late[0]:.4f} 1/nm")
print(f"ring simulation, wavenumber step = {k_ring[1]:.4f} 1/nm")
print(f"peak highest in band after {t_top:.0f} s = {t_top/t_c:.2f} t_c")
print(f"shot-noise strength = {shot:.4f} nm^4/s")
print(f"noise-free power at birth k and t_c = {clean:.2f} nm^4")
print(f"shot-noise addition there = {100*noise_share:.1f} percent")
print(f"onset with shot noise = {onset_shot:.1f} s")
print(f"surface energy = {surface_energy} J/m^2, T = {temperature:.0f} K")
print(f"kT/surface energy = {thermal_area:.5f} nm^2")
print(f"onset with shot and thermal noise = {onset_both:.1f} s")
print(f"slope coefficient = {slope_coefficient} nm/s")
for label, t in (("0", 0.0), ("t_c", t_c), ("2 t_c", 2*t_c), ("top", t_top)):
    print(f"time {label}: rms height = {roughness(t):.2f} nm, "
          f"nonlinear/linear = {nonlinear_ratio(t):.2f}")
print(f"ion range a = {ion_range} nm, (k a)^2 at birth = "
      f"{(k_birth*ion_range)**2:.3f}")
print(f"beam heat load = {1000*heat:.1f} mW/cm^2")
print(f"T if cooled by radiation only (emissivity {emissivity}) = {hot:.0f} K")
print(f"B and t_c factor for +{drift:.0f} K at {activation_energy} eV = "
      f"{drift_factor:.2f}")
print("done: every assertion held")
```

Output:

```
S = 0.2 nm^2/s, B = 4.0 nm^4/s, A = 0.1 nm^2
erosion speed = 0.1 nm/s, yield = 2.0 atoms/ion
atomic volume = 0.02 nm^3, ion energy = 1000 eV
image band: wavelengths 1000 nm to 10 nm
onset, formula 4B/S^2 = 400.00 s = 6.67 min
onset, found by search = 400.00 s
onset, ring-weighted spectrum = 200.00 s
onset, if rate is that of power = 800.00 s
wavenumber at birth of peak = 0.1118 1/nm
wavelength at birth of peak = 56.2 nm
fastest-growing wavenumber = 0.1581 1/nm
fastest-growing wavelength = 39.7 nm
amplitude rate at birth wavenumber = 0.001875 1/s
largest amplitude rate = 0.002500 1/s
ion flux = 2.50e+14 ions/(cm^2 s)
ion current density = 40.1 microampere/cm^2
ion dose at onset = 1.00e+17 ions/cm^2
depth removed at onset = 40.0 nm
t = 1.1 t_c = 440 s: valley k = 0.0934 1/nm,
  peak k = 0.1275 1/nm, wavelength = 49.3 nm,
  peak/valley power = 1.042 (no unit)
t = 1.5 t_c = 600 s: valley k = 0.0727 1/nm,
  peak k = 0.1404 1/nm, wavelength = 44.7 nm,
  peak/valley power = 1.515 (no unit)
t = 2.0 t_c = 800 s: valley k = 0.0605 1/nm,
  peak k = 0.1461 1/nm, wavelength = 43.0 nm,
  peak/valley power = 2.903 (no unit)
t = 4.0 t_c = 1600 s: valley k = 0.0409 1/nm,
  peak k = 0.1527 1/nm, wavelength = 41.1 nm,
  peak/valley power = 73.280 (no unit)
ring simulation, peak at 2 t_c: k = 0.1466 1/nm
ring simulation, wavenumber step = 0.0052 1/nm
peak highest in band after 1286 s = 3.21 t_c
shot-noise strength = 0.0040 nm^4/s
noise-free power at birth k and t_c = 35.85 nm^4
shot-noise addition there = 10.4 percent
onset with shot noise = 376.5 s
surface energy = 1.0 J/m^2, T = 300 K
kT/surface energy = 0.00414 nm^2
onset with shot and thermal noise = 370.3 s
slope coefficient = 0.2 nm/s
time 0: rms height = 0.27 nm, nonlinear/linear = 0.14
time t_c: rms height = 0.36 nm, nonlinear/linear = 0.18
time 2 t_c: rms height = 0.70 nm, nonlinear/linear = 0.35
time top: rms height = 1.96 nm, nonlinear/linear = 0.98
ion range a = 2.0 nm, (k a)^2 at birth = 0.050
beam heat load = 40.1 mW/cm^2
T if cooled by radiation only (emissivity 0.5) = 386 K
B and t_c factor for +5 K at 0.5 eV = 1.37
done: every assertion held
```
